# The Multiplier Interval at Integer Charge in Constrained Density-Functional Theory: a numerical check

```python
"""
Result under test: for two far-separated fragments A and B the constrained energy
W(n) = min <H> at <N_A> = n is piecewise linear, and at integer n the multiplier
lam in <H> + lam (<N_A> - n) may lie anywhere in
    [-(I_B - A_A), I_A - A_B],  width (I_A - A_B) + (I_B - A_A),
provided the fragment energies are convex in the electron number.
I, A: ionization energy and electron affinity of an isolated fragment.
N_A: number of electrons in the half-line x < 0, which holds fragment A.
Model: two electrons (singlet) in one dimension, soft-Coulomb wells of unit charge.
At finite distance R each charge transfer between neutral fragments gains 1/R.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy import constants as const

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
STEP, MARGIN = 0.4, 6.0                   # angstrom
SOFT_A, SOFT_B, SOFT_EE = 1.0, 0.8, 1.0   # angstrom
SHIFT = -1.6                              # hartree, below every level used


def make_grid(distance):
    """Grid in bohr with no point on the dividing plane x = 0."""
    points = int(round((distance + 2 * MARGIN) / STEP))
    assert points % 2 == 0
    return (np.arange(points) + 0.5 - points / 2) * STEP / BOHR


def well(x, centre, softening):
    return -1 / np.sqrt((x - centre / BOHR) ** 2 + (softening / BOHR) ** 2)


def one_electron(x, potential):
    h = x[1] - x[0]
    size = len(x)
    stencil = np.array([-1 / 12, 4 / 3, -5 / 2, 4 / 3, -1 / 12]) / h**2
    kinetic = -0.5 * sp.diags(list(stencil), [-2, -1, 0, 1, 2],
                              shape=(size, size))
    return (kinetic + sp.diags(potential)).tocsr()


def two_electron(x, potential, coupling=1.0):
    """Hamiltonian in the exchange-symmetric (singlet) space, and N_A."""
    size = len(x)
    h1 = one_electron(x, potential)
    unit = sp.identity(size)
    gap = x[:, None] - x[None, :]
    repulsion = coupling / np.sqrt(gap**2 + (SOFT_EE / BOHR) ** 2)
    full = sp.kron(h1, unit) + sp.kron(unit, h1) + sp.diags(repulsion.ravel())
    i, j = np.triu_indices(size)
    column = np.arange(len(i))
    weight = np.where(i == j, 0.5, np.sqrt(0.5))
    symmetric = sp.coo_matrix(
        (np.concatenate([weight, weight]),
         (np.concatenate([i * size + j, j * size + i]),
          np.concatenate([column, column]))),
        shape=(size**2, len(i))).tocsr()
    in_a = (x < 0).astype(float)
    return (symmetric.T @ full.tocsr() @ symmetric).tocsc(), in_a[i] + in_a[j]


def ground(hamiltonian, count, lam=0.0):
    """Ground state of H + lam (N_A - 1); returns <N_A> and <H>."""
    matrix = (hamiltonian + sp.diags(lam * (count - 1))).tocsc()
    values, vectors = eigsh(matrix, k=2, sigma=SHIFT, which="LM",
                            v0=np.ones(len(count)))
    lowest = np.argmin(values)
    assert values[lowest] > SHIFT
    n = float(np.sum(count * vectors[:, lowest] ** 2))
    return n, float(values[lowest] - lam * (n - 1))


def fragment(x, centre, softening, coupling=1.0):
    """Ionization energy and affinity of one isolated well."""
    potential = well(x, centre, softening)
    e1 = np.linalg.eigvalsh(one_electron(x, potential).toarray())[0]
    e2 = ground(*two_electron(x, potential, coupling))[1]
    return -e1, e1 - e2


def pair(distance, coupling=1.0):
    x = make_grid(distance)
    potential = (well(x, -distance / 2, SOFT_A)
                 + well(x, distance / 2, SOFT_B))
    h, count = two_electron(x, potential, coupling)
    return h + sp.identity(len(count)) * BOHR / distance, count


def multiplier_for(h, count, target, low, high, tolerance):
    """Bisection: <N_A> falls as lam rises."""
    for _ in range(48):
        lam = 0.5 * (low + high)
        n, energy = ground(h, count, lam)
        if abs(n - target) < tolerance:
            break
        if n > target:
            low = lam
        else:
            high = lam
    return lam, n, energy


# Isolated fragments
distances = [8.0, 12.0, 16.0, 24.0]
x_large = make_grid(distances[-1])
ion_a, aff_a = fragment(x_large, -distances[-1] / 2, SOFT_A)
ion_b, aff_b = fragment(x_large, distances[-1] / 2, SOFT_B)
assert aff_a > 0 and aff_b > 0
assert ion_a > aff_a and ion_b > aff_b    # convexity for 0, 1, 2 electrons
lower = -(ion_b - aff_a)
upper = ion_a - aff_b
width = upper - lower
print(f"grid step {STEP} A, margin {MARGIN} A")
print(f"softening: A {SOFT_A} A, B {SOFT_B} A, electrons {SOFT_EE} A")
print(f"I_A = {ion_a*HARTREE:.3f} eV, A_A = {aff_a*HARTREE:.3f} eV")
print(f"I_B = {ion_b*HARTREE:.3f} eV, A_B = {aff_b*HARTREE:.3f} eV")
print(f"I_A - A_B = {upper*HARTREE:.3f} eV")
print(f"I_B - A_A = {-lower*HARTREE:.3f} eV")
print(f"separated limit: lam from {lower*HARTREE:.3f} to "
      f"{upper*HARTREE:.3f} eV")
print(f"separated width = {width*HARTREE:.3f} eV = {width:.5f} hartree")

# Full two-well system: edges from the measured constrained energies
print("edges and width from the two-well system; 'rest' = "
      "gap sum - 2/R - width")
residuals, saved = [], {}
for distance in distances:
    h, count = pair(distance)
    attraction = BOHR / distance
    centre = 0.5 * (lower + upper)
    n1, w1 = ground(h, count, centre)
    n2, w2 = ground(h, count, lower + attraction - 0.03)
    n0, w0 = ground(h, count, upper - attraction + 0.03)
    assert abs(n1 - 1) < 0.05 and n2 > 1.9 and n0 < 0.1
    edge_low = -(w2 - w1) / (n2 - n1)
    edge_high = -(w1 - w0) / (n1 - n0)
    found = edge_high - edge_low
    rest = width - 2 * attraction - found
    residuals.append(abs(rest) * HARTREE)
    saved[distance] = (h, count, edge_low, edge_high, n1, w1, n2, w2)
    print(f"R = {distance:4.1f} A: lam {edge_low*HARTREE:.3f} to "
          f"{edge_high*HARTREE:.3f} eV, width {found*HARTREE:.3f} eV, "
          f"2/R {2*attraction*HARTREE:.3f} eV, rest {rest*HARTREE:.4f} eV")
assert all(b < a for a, b in zip(residuals, residuals[1:]))
assert residuals[-1] < 0.02     # eV; left over: quadrupoles, polarization, box walls
assert abs(edge_low - lower - attraction) * HARTREE < 0.02
assert abs(edge_high - upper + attraction) * HARTREE < 0.02

# Plateau of <N_A> as a function of the multiplier
h, count, edge_low, edge_high = saved[12.0][:4]
print("scan of <N_A> at R = 12.0 A")
small = 0.1 / HARTREE
scan = [(edge_low - 5 * small, 2), (edge_low - small, 2),
        (edge_low + small, 1), (0.5 * (edge_low + edge_high), 1),
        (edge_high - small, 1), (edge_high + small, 0),
        (edge_high + 5 * small, 0)]
for lam, expected in scan:
    n, _ = ground(h, count, lam)
    print(f"lam = {lam*HARTREE:8.3f} eV: <N_A> = {n:.5f}")
    assert abs(n - expected) < 0.02

# Fractional charge: distance of the constrained energy from the chord
print("constrained states between n = 1 and n = 2")
chord_gap, lam_spread = {}, {}
for distance in (8.0, 12.0):
    h, count, edge_low, _, n1, w1, n2, w2 = saved[distance]
    gaps, lams = [], []
    for target in (1.25, 1.75):
        lam, n, energy = multiplier_for(h, count, target, edge_low - 0.03,
                                        edge_low + 0.03, 0.01)
        assert abs(n - target) < 0.01
        chord = w1 + (w2 - w1) * (n - n1) / (n2 - n1)
        gaps.append((chord - energy) * HARTREE)
        lams.append(lam * HARTREE)
        print(f"R = {distance:4.1f} A: n = {n:.3f}, lam = {lams[-1]:.5f} eV, "
              f"chord - W = {gaps[-1]:.2e} eV")
    chord_gap[distance] = max(abs(g) for g in gaps)
    lam_spread[distance] = abs(lams[1] - lams[0])
assert chord_gap[12.0] < chord_gap[8.0] and chord_gap[12.0] < 0.01
assert lam_spread[12.0] < lam_spread[8.0] and lam_spread[12.0] < 0.01

# Attractive electrons: convexity fails and the n = 1 plateau must vanish
attractive = -0.2
ia, aa = fragment(x_large, -distances[-1] / 2, SOFT_A, attractive)
ib, ab = fragment(x_large, distances[-1] / 2, SOFT_B, attractive)
formula = (ia - ab) + (ib - aa)
assert formula < 0
h, count = pair(12.0, attractive)
jump, _, _ = multiplier_for(h, count, 1.0, -0.2, 0.2, 1e-3)
before, _ = ground(h, count, jump - small)
after, _ = ground(h, count, jump + small)
assert before > 1.9 and after < 0.1
print(f"electron coupling {attractive}: gap sum {formula*HARTREE:.3f} eV")
print(f"R = 12.0 A: jump at lam = {jump*HARTREE:.3f} eV; <N_A> = "
      f"{before:.4f} at 0.1 eV below, {after:.4f} at 0.1 eV above")
print("tests ok")
```

Running it gives:

```
grid step 0.4 A, margin 6.0 A
softening: A 1.0 A, B 0.8 A, electrons 1.0 A
I_A = 10.603 eV, A_A = 0.893 eV
I_B = 12.855 eV, A_B = 2.253 eV
I_A - A_B = 8.350 eV
I_B - A_A = 11.962 eV
separated limit: lam from -11.962 to 8.350 eV
separated width = 20.312 eV = 0.74644 hartree
edges and width from the two-well system; 'rest' = gap sum - 2/R - width
R =  8.0 A: lam -10.093 to 6.496 eV, width 16.590 eV, 2/R 3.600 eV, rest 0.1222 eV
R = 12.0 A: lam -10.715 to 7.131 eV, width 17.846 eV, 2/R 2.400 eV, rest 0.0656 eV
R = 16.0 A: lam -11.037 to 7.442 eV, width 18.479 eV, 2/R 1.800 eV, rest 0.0324 eV
R = 24.0 A: lam -11.354 to 7.748 eV, width 19.102 eV, 2/R 1.200 eV, rest 0.0100 eV
scan of <N_A> at R = 12.0 A
lam =  -11.215 eV: <N_A> = 1.99951
lam =  -10.815 eV: <N_A> = 1.99948
lam =  -10.615 eV: <N_A> = 1.00000
lam =   -1.792 eV: <N_A> = 1.00000
lam =    7.031 eV: <N_A> = 1.00000
lam =    7.231 eV: <N_A> = 0.00008
lam =    7.631 eV: <N_A> = 0.00007
constrained states between n = 1 and n = 2
R =  8.0 A: n = 1.256, lam = -10.08370 eV, chord - W = 7.86e-03 eV
R =  8.0 A: n = 1.747, lam = -10.10363 eV, chord - W = 7.69e-03 eV
R = 12.0 A: n = 1.255, lam = -10.71473 eV, chord - W = 1.24e-04 eV
R = 12.0 A: n = 1.754, lam = -10.71505 eV, chord - W = 1.34e-04 eV
electron coupling -0.2: gap sum -4.481 eV
R = 12.0 A: jump at lam = -2.290 eV; <N_A> = 2.0000 at 0.1 eV below, 0.0000 at 0.1 eV above
tests ok
```
